# Why desorption-limited step flow shows half a barrier difference

A crystal surface cut slightly off a low-index plane is a staircase of flat terraces and monatomic steps. Atoms deposited on a terrace wander until they meet a step and join the crystal there. The steps advance and the film grows. If every deposited atom reaches a step, the growth rate is set by the flux, and temperature does not matter. On a hotter surface some atoms desorb first, and growth slows although the flux is unchanged.

An Arrhenius plot of the falling growth rate then gives an apparent activation energy. Two thermally activated events compete, a hop with barrier $E_d$ and a desorption with barrier $E_s$, so one might expect the plot to show $E_s$, or the difference of the two. When desorption is strong, but an adatom still travels over many sites before it leaves, it shows half the difference, with a negative sign: $(E_d-E_s)/2$.

## The model

Let parallel steps of height $h$ be a distance $L$ apart. Deposition supplies $F$ monolayers per second, independent of temperature. The coverage $c$ is the number of adatoms per surface site, and it is small. Adatoms diffuse with coefficient $D$ and desorb after a mean time $\tau$:

$$D=\frac{a^2\nu_d}{4}e^{-E_d/kT},\qquad \tau=\frac{1}{\nu_s}e^{E_s/kT}.$$

Here $a$ is the site spacing, and $\nu_d$ and $\nu_s$ are attempt rates, taken as constant. The factor $1/4$ belongs to a square array of sites with total hop rate $\Gamma=\nu_d e^{-E_d/kT}$. Half of the hops are along a given axis, so the mean square displacement along it is $a^2\Gamma t/2$. Setting this equal to $2Dt$ gives $D=a^2\Gamma/4$.

On a terrace, diffusion, desorption and deposition balance:

$$D\,\frac{d^2c}{dx^2}-\frac{c}{\tau}+F=0. \tag{1}$$

The coordinate $x$ runs across the terrace from its middle. Each step is assumed to absorb every adatom that reaches it from either side, and to emit none, so $c(\pm L/2)=0$. No islands form on the terraces. Equation (1) also treats the steps as standing still while the adatoms settle, a condition checked below.

Dividing (1) by $D$ shows that the natural length is

$$x_s=\sqrt{D\tau},$$

the desorption length. The particular solution is $c=F\tau$, and the homogeneous solutions are $\cosh(x/x_s)$ and $\sinh(x/x_s)$. Symmetry about the middle removes the second. The boundary condition fixes the coefficient of the first:

$$c(x)=F\tau\left[1-\frac{\cosh(x/x_s)}{\cosh u}\right],\qquad u=\frac{L}{2x_s}. \tag{2}$$

The current into the left-hand step is $D\,dc/dx$ at $x=-L/2$. From (2),

$$D\frac{dc}{dx}\bigg|_{-L/2}=\frac{DF\tau}{x_s}\frac{\sinh u}{\cosh u}=Fx_s\tanh u,$$

where $D\tau=x_s^2$ was used. The right-hand step receives the same amount. Each step has a terrace on both sides and therefore advances at

$$v=2Fx_s\tanh u. \tag{3}$$

No site density appears, because $c$ and $F$ are both counted per site, and the new layer has the same site density as the old one.

The neglected effect of step motion can now be sized. In a frame moving with the step, (1) gains a term of size $v\,dc/dx$. Relative to the diffusion term it is of order $vx_s/D$, which is at most $2Fx_s^2/D=2F\tau$. The condition $2F\tau\ll1$ is thus sufficient for the standing-step treatment. On terraces narrower than $x_s$ the gradient length is $L$ and $v\simeq FL$, so the weaker condition $FL^2/D\ll1$ is enough there.

A step passes a given point once in each time $L/v$ and adds a height $h$. The growth rate is

$$R=\frac{hv}{L}=Fh\,f,\qquad f=\frac{\tanh u}{u}, \tag{4}$$

where $f$ is the fraction of deposited atoms that is captured.

## Where the half comes from

If $x_s\ll L$, then $u\gg1$ and $\tanh u\to1$. Equation (4) becomes

$$R\simeq Fh\,\frac{2x_s}{L}=Fh\,\frac{a}{L}\sqrt{\frac{\nu_d}{\nu_s}}\;e^{(E_s-E_d)/2kT}. \tag{5}$$

Each step is fed by two strips, each of effective width $x_s$. Most atoms landing farther away are lost. With the convention $R\propto e^{-E_{app}/kT}$, the apparent energy is

$$E_{app}=-\frac{\partial\ln R}{\partial(1/kT)}\;\to\;\frac{E_d-E_s}{2}. \tag{6}$$

It is negative when $E_s>E_d$, which expresses the slowing of growth on heating. The opposite order would be outside the model: with equal attempt rates, $x_s$ would be shorter than half a site spacing.

The half is a property of random walks. During its lifetime an adatom makes on average $\Gamma\tau=(\nu_d/\nu_s)e^{(E_s-E_d)/kT}$ hops, and this number carries the full difference of barriers. The distance covered grows as the square root of the number of hops, and a step collects atoms according to distance.

The length $x_s$ has a direct meaning in this picture. For a free walker the displacement along one axis is Gaussian with variance $2Dt$, so its mean magnitude at time $t$ is $\sqrt{4Dt/\pi}$. Averaging over the lifetime gives

$$\int_0^\infty\frac{e^{-t/\tau}}{\tau}\sqrt{\frac{4Dt}{\pi}}\,dt=\sqrt{\frac{4D\tau}{\pi}}\;\Gamma_E\!\left(\tfrac32\right)=\sqrt{D\tau}=x_s,$$

since the Euler gamma function has $\Gamma_E(3/2)=\sqrt\pi/2$. The mean displacement from the landing point at desorption, measured along the axis across the terrace, is therefore $x_s$. The mean distance in the plane is larger, $(\pi/2)x_s$.

The step current gives the same count of barriers. It is a diffusion coefficient times a coverage divided by a length, $D\,F\tau/x_s$. In the exponent, as a coefficient of $1/kT$, the three factors contribute $-E_d$, $+E_s$ and $-(E_s-E_d)/2$. Their sum is $(E_s-E_d)/2$. The coverage far from the steps does fall on heating with the full desorption barrier, but faster diffusion, and the shorter distance over which the coverage rises from zero, make up part of the loss.

## How short must the desorption length be?

It is not enough for $x_s$ to drop just below $L$. To follow the crossover, differentiate $\ln f=\ln\tanh u-\ln u$:

$$\frac{d\ln f}{d\ln u}=\frac{u}{\sinh u\cosh u}-1=\frac{2u}{\sinh2u}-1.$$

Because $u\propto1/x_s$, we also have $d\ln u/d(1/kT)=-(E_s-E_d)/2$. The apparent energy is minus the product of these two derivatives:

$$E_{app}=-\frac{E_s-E_d}{2}\left[1-\frac{2u}{\sinh2u}\right]. \tag{7}$$

At $x_s=L$, where $u=1/2$, the bracket is 0.149, so the plot shows about 15% of the limiting slope. The bracket reaches 0.9 at $L=4.5\,x_s$.

The opposite limit contains the full difference, in another quantity. For $u\ll1$, expanding $\tanh u$ gives $f\simeq1-u^2/3$. The lost fraction is

$$1-f\simeq\frac{u^2}{3}=\frac{L^2}{12D\tau}\propto e^{-(E_s-E_d)/kT}.$$

The loss is an activated process with energy $E_s-E_d$, because an atom crosses the terrace in a time of order $L^2/D$ and risks desorbing throughout it. The growth rate itself is then nearly flat. In this model the full difference thus belongs to a small loss from narrow terraces, and the half belongs to the small remaining capture on wide ones.

## The same result from single hops

The continuum equation can be avoided. Let $p_n$ be the probability that an atom landing $n$ sites from an isolated step is captured. It hops each way at rate $D/a^2$ and desorbs at rate $1/\tau$, so

$$p_{n+1}+p_{n-1}=\left(2+\frac{a^2}{x_s^2}\right)p_n,\qquad p_0=1.$$

The decaying solution is $p_n=q^n$ with $q+1/q=2+a^2/x_s^2$ and $q<1$. Adding the step site and both sides gives the number of sites whose deposit is captured:

$$1+2\sum_{n\ge1}q^n=\frac{1+q}{1-q}=\sqrt{\frac{q+1/q+2}{q+1/q-2}}=\sqrt{1+\frac{4x_s^2}{a^2}}. \tag{8}$$

For $x_s\gg a$ this is $2x_s/a$, in agreement with (5). The next term multiplies it by $1+a^2/8x_s^2$. Since $a^2/x_s^2\propto e^{-(E_s-E_d)/kT}$, the discrete lattice shifts $E_{app}$ by about $+(E_s-E_d)a^2/8x_s^2$.

## Gallium on a vicinal nitride surface

Take gallium adatoms on GaN with nitrogen in excess, so that gallium limits growth. One monolayer means one Ga–N bilayer. The following values are rough and represent a regime, not a fit: $a=0.32$ nm, $h=0.26$ nm, $E_d=1.5$ eV, $E_s=2.0$ eV, $\nu_d=\nu_s=10^{13}$ s$^{-1}$ and $F=0.1$ monolayer/s. The terrace width is 12.8 nm, a miscut of 1.16°.

At 1100 K, $kT=0.09479$ eV. The desorption length is

$$x_s=\frac{0.32\ \text{nm}}{2}\,e^{0.25/0.09479}=2.24\ \text{nm},$$

so $L/x_s=5.7$ and $u=2.86$. The captured fraction is $\tanh(2.86)/2.86=0.347$. Full capture would give $0.1\times0.26\times3600=93.6$ nm/h, and the growth rate is therefore 32.5 nm/h. The coverage far from steps, $F\tau=1.5\times10^{-5}$, is dilute, and $2F\tau=2.9\times10^{-5}$ justifies treating the steps as stationary.

With flux and terrace width held fixed, the results near this temperature are:

| $T$ (K) | $x_s$ (nm) | $f$ | $R$ (nm/h) | $E_{app}$ from (7) (eV) |
|---|---|---|---|---|
| 1080 | 2.35 | 0.364 | 34.05 | −0.238 |
| 1100 | 2.24 | 0.347 | 32.49 | −0.241 |
| 1120 | 2.13 | 0.332 | 31.05 | −0.243 |

Within the model, the two outer rows give the slope from two growth rates:

$$E_{app}\simeq-\frac{\ln(34.05/31.05)}{1/0.09307-1/0.09651}\ \text{eV}=-0.241\ \text{eV}.$$

The limiting value (6) is $(1.5-2.0)/2=-0.250$ eV, or −24.1 kJ/mol. The remaining 4% is the bracket in (7), not yet equal to one.

As a test, the hop and desorption balance was solved on a terrace of 40 sites and its growth rate differentiated in temperature. At 1100 K it gives −0.2394 eV, which is 0.0013 eV weaker than (7). The shift estimated after (8) is $0.5\times0.32^2/(8\times2.236^2)=0.0013$ eV, so the finite site spacing accounts for the difference.

Cooling this surface does not lead cleanly to the full-capture regime. The condition $x_s=L$ would be met at 662 K, but there (2) demands a mid-terrace coverage of 1.9 adatoms per site at the same flux. That is impossible for a single dilute layer, so the model has failed before this point. Narrower terraces at fixed temperature are a better way to approach the crossover.

## What changes the slope

**Evaporation from steps.** Suppose steps also emit adatoms and hold the adjacent coverage at $c_{eq}$. Writing $c=c_{eq}+g$ in (1) gives the old problem for $g$, with $F$ replaced by $F-F_{eq}$, where $F_{eq}=c_{eq}/\tau$. If $F_{eq}\propto e^{-E_{sub}/kT}$, differentiating $\ln(F-F_{eq})$ adds

$$\Delta E_{app}=-E_{sub}\frac{F_{eq}}{F-F_{eq}}. \tag{9}$$

The large energy $E_{sub}$ multiplies the small ratio. With an assumed $E_{sub}=3.6$ eV and prefactor $\nu_s$, evaporation at 1100 K is 0.32% of the flux, yet it shifts the slope by −0.012 eV, about 5%. Both inputs are assumptions. The reported decomposition rate of GaN in vacuum, of order 1 µm/h near 850 °C, corresponds to a loss at 1100 K more than a thousand times larger, exceeding the flux used here. The example therefore applies only if the nitrogen supply suppresses decomposition strongly.

**Attempt rates.** If $\nu_d/\nu_s$ is proportional to $T$, then $x_s$ gains a factor $T^{1/2}$. Since $d\ln T/d(1/kT)=-kT$, the apparent energy shifts by $+kT/2$ in the limit of wide terraces. The lattice calculation gives +0.045 eV here. Equal temperature dependences in the two rates would cancel.

**Slow attachment.** Let an extra barrier $E_a$ oppose attachment from both sides, and let it be high enough that the coverage beside a step stays near $F\tau$. The step speed is then proportional to this coverage times the attachment rate, $e^{E_s/kT}e^{-(E_d+E_a)/kT}$, and

$$E_{app}\to-(E_s-E_d-E_a).$$

The square root has gone, because the bottleneck is now one barrier crossing and no longer the distance walked. Direct landing on step sites must remain negligible, which requires $E_a$ to stay well below $E_s-E_d$. A lattice test at 1100 K with $E_d=0.5$, $E_s=2.1$ and $E_a=1.1$ eV, on a terrace of 20,000 sites, gives −0.501 eV. This limit predicts −0.500 eV, and the half-difference would be −0.800 eV. The agreement is closer than the limit deserves, because two small corrections nearly cancel. The coverage beside a step is lower than $F\tau$ by a fraction of about $(x_s/a)e^{-E_a/kT}=0.02$, which shifts the slope by about −0.006 eV. Direct landing supplies about 1% of the capture and shifts it by about +0.005 eV. In the gallium example, a modest barrier of 0.1 eV on one side of each step moves the slope by just −0.006 eV.

**Islands.** Islands between the steps would capture atoms that are otherwise lost. Their importance was estimated by counting bonds in compact clusters, with a bond energy of $(E_{sub}-E_s)/3=0.53$ eV. The rarest cluster size was taken as the bottleneck for nucleation. Between two step passages the islands would cover roughly a tenth of the terrace at 1080 K, a few percent at 1100 K and a few tenths of a percent at 1120 K. These figures are very uncertain, because a change of 0.05 eV in the bond energy can alter them by more than a factor of ten. The trend is more reliable than the values: islands matter more toward the cold end of the range, while evaporation grows toward the hot end.

This trend can distort the slope strongly. Suppose each step passage adds the covered share on top of one monolayer, so that $R$ is multiplied by one plus that share. Its fall from about 0.11 to 0.003 between the outer rows of the table, over a change of 0.38 eV$^{-1}$ in $1/kT$, then shifts $E_{app}$ by roughly −0.26 eV, as much as the slope itself. This figure is crude. Much of the fall comes from the rarest cluster size changing from two atoms to six within the range. The estimate also assigns the largest coverage to the whole terrace and counts a single bottleneck. With the actual coverage profile and all cluster sizes in series the shift is about −0.04 eV, while a bond energy 0.05 eV lower or higher moves the crude figure to −0.04 or −0.36 eV. Still, the −0.241 eV found above describes this surface only if islands are absent.

## Reading a real growth curve

The barriers are less certain than the arithmetic: they depend on how much gallium and nitrogen cover the surface, and a gallium-rich surface may behave quite differently. Negligible evaporation also needs a check, since (9) multiplies even a small ratio by a large energy. If $F_{eq}$ were 5% of $F$, equation (9) with 3.6 eV would add $-3.6\times0.05/0.95=-0.19$ eV, about three quarters of the half-difference itself.

A measured slope can thus be doubled to estimate $E_d-E_s$ if the flux does not vary with temperature, $x_s$ spans several sites, the steps are evenly spaced with terraces at least about five desorption lengths wide, steps absorb readily, islands are absent, evaporation is at most a few tenths of a percent of the flux, and the ratio of the attempt rates does not vary with temperature. Doubling the slope also doubles its error. At $L=5x_s$ the result is still 7% low. With $E_s-E_d=0.2$ eV at 1100 K, where $x_s=1.4a$, it is 11% low even on very wide terraces. If the steps of the gallium example pair up so that terraces of 10 and 70 sites alternate, the slope falls from −0.24 to −0.18 eV at the same miscut. One check follows from (5): at fixed temperature and flux, the growth rate in this regime should vary as $1/L$, that is, in proportion to the miscut when the angle is small. The test must keep every terrace wide and the steps evenly spaced: in the gallium example halving the miscut lowers the rate by a factor 1.99, but doubling it raises the rate by 1.80 rather than 2. Under those conditions a failure rules the regime out, but success does not prove it: slow attachment on wide terraces and evaporation from steps leave the same dependence on $L$ while changing the slope. The numerical output below gives the remaining digits.

## Calculated quantities

```
site spacing 0.32 nm, step height 0.26 nm
terrace width 12.8 nm, miscut 1.16 degrees
diffusion barrier 1.50 eV, desorption 2.00 eV
attempt rates 1.0e+13 1/s, flux 0.10 monolayer/s
full-capture growth rate 93.6 nm/h
limiting apparent energy -0.250 eV = -24.1 kJ/mol
T = 1080 K: kT 0.09307 eV, lifetime 0.215 ms
  D 2.562e+04 nm2/s, x_s 2.348 nm, u 2.725
  captured fraction 0.3638, growth rate 34.05 nm/h
  apparent energy: formula -0.2383 eV, lattice -0.2371 eV
  evaporation/flux 0.159 percent, island cover about 1.1e-01
T = 1100 K: kT 0.09479 eV, lifetime 0.146 ms
  D 3.434e+04 nm2/s, x_s 2.236 nm, u 2.862
  captured fraction 0.3471, growth rate 32.49 nm/h
  apparent energy: formula -0.2406 eV, lattice -0.2394 eV
  evaporation/flux 0.321 percent, island cover about 4.2e-02
T = 1120 K: kT 0.09651 eV, lifetime 0.100 ms
  D 4.556e+04 nm2/s, x_s 2.133 nm, u 3.000
  captured fraction 0.3317, growth rate 31.05 nm/h
  apparent energy: formula -0.2426 eV, lattice -0.2411 eV
  evaporation/flux 0.632 percent, island cover about 2.7e-03
two-temperature lattice energy, ends of range -0.2393 eV
share of limiting slope at L = x_s 0.1491
L/x_s for 90 percent of limiting slope 4.500
mean distance at desorption / x_s 1.000000
temperature where x_s = L 662 K
  mid-terrace coverage demanded there 1.90
Neglected effects at 1100 K:
  evaporation shifts energy by -0.0116 eV (assumed energy 3.6 eV)
  hop prefactor proportional to T: +0.0454 eV
  one-sided 0.1 eV step barrier: -0.0055 eV
  lattice spacing: +0.00130 eV
  largest adatom coverage F*tau 1.46e-05
  step-motion ratio 2*F*tau 2.91e-05
Slow attachment: barriers 0.5, 2.1, extra 1.1 eV
  lattice energy -0.5009 eV, limit -0.5000 eV
  half-difference would be -0.8000 eV
largest relative error of captured fraction 7.8e-07
largest error of crossover slope 0.00130 eV
largest error of wide-terrace limit 0.00009 eV
```
